Spin zeros of Shubnikov-de Haas oscillations in a tilted field

**The question**

A thin conducting layer holds a two-dimensional electron gas with one parabolic subband of effective mass m*. A magnetic field B makes an angle θ with the normal of the layer. The layer is tilted from θ = 0 while B is adjusted so that the perpendicular component B_perp = B cosθ stays fixed. At each tilt, the amplitude of the fundamental Shubnikov-de Haas oscillation is extracted near that B_perp. The spin susceptibility does not depend on field or tilt.

Define the positive product

s = |g| m*/m_e,

where m_e is the free-electron mass. Assume an isotropic g-factor, no spin-orbit coupling, equal level broadening for both spins, and many filled Landau levels. Use SI units in the derivations.

(a) Find the Zeeman splitting in units of the cyclotron energy, and relate s to the spin susceptibility.

(b) Derive the oscillating density of states for Lorentzian levels at temperature T. When does its fundamental vanish, and why does the fundamental of the resistance vanish there too?

(c) The fundamental first vanishes at θ1 = 33.6°. Which values of s does this reading allow?

(d) On further tilting, the next zero is at θ2 = 60.0°. Find s, its error for angle readings good to 0.3°, and |g| if m* is roughly 1.25 m_e.

(e) Take B_perp = 6 T, density n = 4×10¹² cm⁻², T = 0.1 K and quantum mobility 2000 cm²/Vs. Estimate the fundamental at zero tilt and the oscillation left at θ1.

(f) The parameters are meant for a symmetric delta-doped SrTiO3 layer. Estimate how departures from the assumptions would alter the answer.

**Answer (a): the splitting and the susceptibility**

In a thin layer only B_perp drives the orbital motion, whereas the spin responds to the whole field. With ω_c = eB_perp/m*, the levels are

E = ħω_c(N + 1/2) ± |g|μ_B B/2, N = 0, 1, 2, ...

The splitting divided by the cyclotron energy is called Δ. Inserting μ_B = eħ/(2m_e) and B_perp = B cosθ gives

Δ = |g|μ_B B/(ħω_c)
= |g| [eħ/(2m_e)] B m*/(ħeB cosθ)
= s/(2cosθ).

Tilting at fixed B_perp leaves the Landau spacing alone and increases the Zeeman splitting.

Each spin has a smooth density of states m*/(2πħ²). As long as both spins are occupied, their populations differ by

δn = [m*/(2πħ²)] |g|μ_B B = seB/(4πħ) = seB/(2h),

apart from a small oscillating part. If each spin carries a moment g₀μ_B/2, the susceptibility per area is

χ = (g₀μ_B/2) δn/B = g₀μ_B e s/(4h).

For fixed g₀, a field-independent χ therefore means a constant s. In an interacting gas described by quasiparticles, g and m* in s are the effective values, while g₀ belongs to the moment.

**Answer (b): the spin factor**

Measure energy for one spin as x = E/(ħω_c), leaving out the Zeeman shift for the moment. Let γ be the half-width of a level in the same unit, with line shape

f(y) = (γ/π)/(y² + γ²).

Far above the bottom of the ladder the sum over N may be extended to all integers, since the added distant levels change only a small smooth background. The sum then has period 1 in x. Its Fourier coefficient of order p is

∫₀¹ Σ_N f(x−N−1/2) e^(−2πipx) dx
= (−1)^p ∫ f(y) e^(−2πipy) dy
= (−1)^p e^(−2π|p|γ).

The first equality joins the unit intervals into the whole line, using e^(−2πipN) = 1. For p > 0 the second follows by closing the contour around the pole y = −iγ. Hence

Σ_N f(x−N−1/2) = 1 + 2Σ_(p≥1) (−1)^p e^(−2πpγ) cos(2πpx).

With quantum lifetime τ_q, the half-width in energy is ħ/(2τ_q). Since μ_q = eτ_q/m*, we have ω_cτ_q = μ_qB_perp and γ = 1/(2μ_qB_perp). The damping of harmonic p is thus R_D^p, with

R_D = exp[−π/(μ_qB_perp)].

Temperature averages the result over the derivative of the Fermi function. Put E = μ + k_BTy, where μ is the chemical potential, and a = 2πp k_BT/(ħω_c). The part odd in y drops out, leaving

J = ∫ e^(iay)/[4cosh²(y/2)] dy.

Moving the contour up by 2πi multiplies the integral by e^(−2πa). The enclosed double pole at y = iπ has residue −ia e^(−πa), because 4cosh²(y/2) ≈ −(y−iπ)² there. Therefore

(1 − e^(−2πa))J = 2πa e^(−πa),
J = πa/sinh(πa).

With X_p = πa = 2π²p k_BT/(ħω_c), the thermal factor is R_T(p) = X_p/sinh X_p.

Now restore the Zeeman shifts ±Δ/2. The two spins add as

cos[2πp(x−Δ/2)] + cos[2πp(x+Δ/2)] = 2cos(πpΔ) cos(2πpx).

Relative to its mean for both spins, the thermally averaged density of states is

D/D₀ = 1 + 2Σ_(p≥1) (−1)^p R_T(p) R_D^p cos[πps/(2cosθ)] cos[2πpμ/(ħω_c)].

The fundamental, p = 1, vanishes when s/(2cosθ) = k + 1/2, or

s = (2k+1)cosθ, k = 0, 1, 2, ...

At such an angle the levels of one spin lie midway between those of the other, so the joint ladder repeats after ħω_c/2. A resistance that depends on the density of states near the chemical potential then repeats after the same interval, even if the dependence is nonlinear. It has no harmonic of odd p.

The conclusion also holds at fixed electron density, where μ oscillates. Raising μ by half a cyclotron energy restores the spectrum and adds eB_perp/h electrons per area. The signal then has period 1 in the filling nh/(eB_perp), while the fundamental has period 2.

As a test, broadened levels with γ = 0.3 were summed explicitly and the signal was taken as the square of the density of states. For s = 0.6, 0.9, 1.4, 2.5 and 3.7, the first zero on tilting returned s within 0.0001 when the appropriate odd integer was used.

**Answer (c): what one angle allows**

On tilting, s/cosθ starts at s and rises. The first zero occurs when it reaches the smallest odd integer not below s. Thus

s = (2k+1)cosθ1, with 2k−1 < s ≤ 2k+1.

The lower bound matters: if it failed, an earlier zero would have been met. Substituting for s gives

(2k+1)cosθ1 > 2k−1,
2k(1−cosθ1) < 1 + cosθ1.

For θ1 = 33.6°, cosθ1 = 0.8329 and

k < 1.8329/(2×0.1671) ≈ 5.5.

Six values remain:

k = 0: s = 0.833
k = 1: s = 2.499
k = 2: s = 4.165
k = 3: s = 5.830
k = 4: s = 7.496
k = 5: s = 9.162

The reading alone does not select among them. A single angle suffices if k = 1 is already excluded, which requires 3cosθ1 ≤ 1, or θ1 ≥ 70.5°. Then s = cosθ1. The same formula applies at smaller angles if there is separate evidence that s ≤ 1.

In the limiting case where s is itself an odd integer, the fundamental is absent at θ = 0. The angle θ1 = 0 then gives no information about which odd integer it is.

**Answer (d): the second zero selects the integer**

Consecutive zeros satisfy

s/cosθ1 = 2k+1,
s/cosθ2 = 2k+3.

Subtracting removes k:

s = 2/(1/cosθ2 − 1/cosθ1)
= 2cosθ1cosθ2/(cosθ1−cosθ2).

Dividing by cosθ1 gives the odd integer:

2k+1 = 2cosθ2/(cosθ1−cosθ2)
= 2(0.5000)/(0.8329−0.5000)
≈ 3.004.

The nearest odd integer is 3, so k = 1 and

s = 3×0.8329 = 2.499.

The second angle gives 5×0.5000 = 2.500, in agreement. The other candidates would have put their next zero at 73.9° for k = 0, at 53.5° for k = 2, and at still smaller angles for larger k.

With k known, differentiating s = (2k+1)cosθ1 gives an error of magnitude

δs = (2k+1)sinθ1 δθ
= 3×0.553×0.00524
≈ 0.009,

where 0.3° has been converted to radians. The formula without k is less precise, because it contains the difference of two cosines. Its derivatives are

∂s/∂cosθ1 = −2cos²θ2/(cosθ1−cosθ2)² ≈ −4.5,
∂s/∂cosθ2 = 2cos²θ1/(cosθ1−cosθ2)² ≈ 12.5.

The cosine errors are sinθ1 δθ ≈ 0.0029 and sinθ2 δθ ≈ 0.0045. For independent readings, the contributions 0.013 and 0.057 combine in quadrature to 0.058. The second zero is therefore best used to identify k, and the first to evaluate s:

|g|m*/m_e = 2.50 ± 0.01.

This error covers angle reading alone. For m* = 1.25 m_e,

|g| = 2.499/1.25 ≈ 2.0.

A 10% uncertainty in the mass would carry over to g as about 10%, although the product itself would be unchanged.

The sign of the fundamental at zero tilt offers a further check. For 2k−1 < s < 2k+1, the angle πs/2 lies within π/2 of kπ, so cos(πs/2) has sign (−1)^k. Here it is −0.708. If the absolute phase of the oscillations is known, this excludes even k, but it cannot distinguish k = 1 from 3 or 5.

**Answer (e): the size of the signal**

The cyclotron energy is ħω_c = 0.556 meV. The mobility is 0.2 m²/Vs, so μ_qB_perp = 1.2 and

R_D = exp(−π/1.2) = 0.0729.

The thermal factor is R_T(1) = 0.985. Relative to the mean density of states, the fundamental at zero tilt has amplitude

2×0.985×0.0729×0.708 ≈ 0.102.

At θ1 it vanishes, but the second harmonic has the spin factor cos(3π) = −1. Its amplitude is

2R_T(2)R_D² ≈ 0.010.

What remains is an oscillation of twice the frequency, ten times weaker than the original fundamental. These are amplitudes of the density of states; converting them to resistance needs a transport model.

The zero angle does not contain R_D or R_T, but its visibility does. At this B_perp, the thermal factor of the fundamental falls to 0.1 at 1.47 K.

The Fermi energy is E_F = πħ²n/m* = 7.66 meV, or 13.8 cyclotron energies, which supports the use of many filled levels. At θ2 the total field is 6/0.5 = 12 T. The Zeeman energy is then 2.5×0.556 = 1.39 meV, and the spin polarization is

δn/n = 1.39/(2×7.66) ≈ 9.1%.

Both spins are still well occupied, as part (a) required.

**Answer (f): the assumptions under strain**

**Finite thickness.** Let the layer be a parabolic well of frequency ω₀, with the same mass in all directions. Write ω_z = eB_perp/m* and ω_x = eB sinθ/m*, with the parallel field along x. The classical equations of motion are

dv_x/dt = −ω_z v_y,
dv_y/dt = ω_z v_x − ω_x v_z,
dv_z/dt = ω_x v_y − ω₀² z.

For slow motion in a stiff well, z ≈ ω_xv_y/ω₀². Differentiating this and inserting v_z in the second equation gives

(1 + ω_x²/ω₀²) dv_y/dt = ω_z v_x.

Together with the first equation this yields the frequency

ω = ω_z/√(1+ω_x²/ω₀²) ≈ ω_z[1−ω_x²/(2ω₀²)].

The Hamiltonian is quadratic, so ħω is also the spacing of this quantum ladder. Its reduction makes the apparent s too large by the same small fraction. For an assumed ħω₀ = 15 meV the shift is 0.03% at θ1 and 0.2% at θ2, which is negligible. It grows as 1/ω₀², so a spacing three times smaller makes it about nine times larger. Once ħω₀ is comparable with ħω_x, the expansion and the thin-layer picture both fail.

**Spin-orbit coupling.** Inversion symmetry forbids a net linear Rashba term in a symmetric layer, but imperfect symmetry can leave one. Let r be the Rashba splitting at the Fermi energy divided by ħω_c. At zero tilt and for positive g, the spin Hamiltonian along an orbit of phase φ is

H/(ħω_c) = (s/4)σ_z + (r/2)(σ_x sinφ − σ_y cosφ).

In a frame turning with φ the in-plane term is constant, and the coefficient of σ_z becomes (s/2−1)/2. One orbit then gives a precession angle 2π√[(1−s/2)²+r²]. Turning the frame back through 2π adds a factor −1 for spin one-half. The two spin states acquire opposite phases, whose mean phase factor replaces the spin factor of part (b):

−cos{π√[(1−s/2)²+r²]}.

For r = 0 this returns cos(πs/2). It vanishes when the root equals 1/2, so

r = √[1/4−(1−s/2)²] ≈ 0.433.

A splitting of 0.433×0.556 ≈ 0.241 meV would therefore bring the first zero to zero tilt. Numerical precession in the tilted field shows the approach to this limit at fixed B_perp = 6 T. A splitting of 0.05 meV moves θ1 to 33.2° and the apparent s to 2.510; one of 0.10 meV gives 31.9° and 2.547.

**Anisotropic g.** Suppose g in the plane is 1.05 times its value along the normal. The apparent product at a zero is then

s_apparent = s√(cos²θ + 1.05² sin²θ),

where s belongs to the normal direction. With s = 2.499, the two zeros give 2.535 and 2.591. They differ by 0.056, against a combined reading error of about 0.024 for angles good to 0.3°, so a 5% anisotropy would show only at a little over two standard errors. A 2% anisotropy gives a difference of about 0.02 and would pass unnoticed. The agreement of the readings in part (d) thus limits the anisotropy to a few percent but does not exclude it.

**Field-dependent susceptibility.** If s rose by 0.5% of its low-field value of 2.499 per tesla of total field, the first zero would lie at 31.5° for B_perp = 4 T and at 29.4° for 8 T. Constant s gives 33.6° at both. Repeating the tilt at another B_perp therefore tests the assumption in the question.

**Unequal broadening.** If the fundamental amplitudes of the two spins are A and A′, their sum has squared magnitude

A² + A′² + 2AA′cos(2πΔ).

Its minimum stays at half-integer Δ, so the angle is unchanged, but the amplitude left there is |A−A′|. Level widths 5% below and above the mean leave 13% of A+A′. The experimental mark is then a minimum, not a complete zero.

**The real layer.** The mass, mobility and single density used here are rough model values for delta-doped SrTiO3, not measurements of one sample. The heavy electrons matter: with g near 2 they place s above 1, where s = cosθ1 would give 0.833, a third of the correct product. The single subband and the stiff well are the weakest assumptions. The chosen spacing of 15 meV exceeds E_F, but at this density the field of the dopant sheet alone would produce it only if the relative permittivity were about 50. Screening by the electrons themselves would lower the spacing further. Cold SrTiO3 has a far larger permittivity, of order 10⁴ at low field, and the spacing falls as its −2/3 power: about 1.3 meV at 2000 and 0.3 meV at 2×10⁴. A real layer is therefore likely to fill several subbands, and such spacings are comparable with or below ħω_x ≈ 1 meV at θ2, so the finite-thickness shift found negligible above would then be large. The conduction states also derive from three Ti d orbitals mixed by atomic spin-orbit coupling, which inversion symmetry does not remove, so an isotropic mass and g are assumptions of the model and not established properties of the material. Each subband then has its own frequency and its own s; at equal g, a subband 10% heavier has s larger by 10%. Their oscillations must be separated before the zeros are assigned. The example therefore illustrates the method for a thin layer and does not predict the spectrum of SrTiO3. In an asymmetric layer with s = 2.499 and positive g, a Rashba splitting approaching 0.241 meV would push 3cosθ1 towards 3, so the first zero could no longer be used to find s without a correction. Above that splitting this zero disappears: at 0.3 meV the first one seen lies between 58° and 60°, and taking it for the k = 1 zero would give a badly wrong s. For negative g the effect is weaker: 0.3 meV moves the first zero only to about 30.3°.

The numerical output below lists the main values used in these estimates.

Values computed for the example and the checks

```
first zero angle (input): 33.6 deg
second zero angle (input): 60.0 deg
cos(theta1), cos(theta2): 0.8329, 0.5000
candidate k=0: s=0.833, next zero 73.9 deg
candidate k=1: s=2.499, next zero 60.0 deg
candidate k=2: s=4.165, next zero 53.5 deg
candidate k=3: s=5.830, next zero 49.6 deg
candidate k=4: s=7.496, next zero 47.0 deg
candidate k=5: s=9.162, next zero 45.2 deg
odd integer estimated from two zeros: 3.004
selected k: 1
product s = g m*/m_e from theta1: 2.499
product s from two zeros without index: 2.502
product s from theta2 and next index: 2.500
angle reading error (input): 0.3 deg
error of s, theta1 with known index: 0.009
error of s, two-zero formula: 0.058
rough mass ratio m*/m_e (input): 1.25
g-factor for that mass: 1.999
perpendicular field (input): 6.0 T
total field at theta1, theta2: 7.20, 12.00 T
electron density (input): 4.0e+12 cm^-2
temperature (input): 0.10 K
quantum mobility (input): 2000 cm2/Vs
cyclotron energy: 0.556 meV
Fermi energy: 7.66 meV
Fermi energy / cyclotron energy: 13.8
thermal factor, Dingle factor: 0.985, 0.0729
spin factor at zero tilt: -0.708
relative DOS fundamental at zero tilt: 0.1018
relative DOS second harmonic at theta1: 0.0100
temperature where thermal factor is 0.1: 1.47 K
spin polarization at theta2: 9.1 %
well level spacing (input): 15.0 meV
rms half-thickness of well state: 1.43 nm
orbital shift of s at theta1: 0.030 %
orbital shift of s at theta2: 0.206 %
Rashba 0.05 meV: zero 33.20 deg, apparent s 2.510
Rashba 0.10 meV: zero 31.90 deg, apparent s 2.547
Rashba splitting moving first zero to 0 deg: 0.241 meV
in-plane/perpendicular g ratio (input): 1.05
apparent s at its two zeros: 2.535, 2.591
assumed rise of s with total field: 0.5 %/T
zero at B_perp = 4 T, 8 T: 31.52, 29.41 deg
spin level widths / mean width: 0.95, 1.05
residual / full fundamental at minimum: 13.0 %
```
